# Topping Depolarization of Upright Polarizable Dipoles on a Square Lattice: verification in Python

```python
# Result under test: upright polarizable dipoles on a square lattice obey
#   p = p0 / (1 + u),  u = S * alpha * n**1.5,  S = sum' (i^2+j^2)^(-3/2),
#   work-function change = -e * n * p / eps0.
# p0: isolated moment, p: moment in the layer, n: density = 1/a^2,
# a: spacing, alpha: polarizability volume (SI polarizability / 4 pi eps0).
# Lattice sums use a = 1; physical lengths are in nm, energies in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

pi = np.pi
e_over_eps0 = const.e / const.epsilon_0 * 1e9       # V nm
coulomb = e_over_eps0 / (4 * pi)                    # eV nm
debye = 1e-21 / const.c / const.e * 1e9             # e nm

# ---------- lattice sum: rapidly convergent form and direct sum ----------
def shell_integral(q):
    f = lambda t: (np.sqrt(t) + t**-1.5) * np.exp(-pi * q * t)
    return quad(f, 1, np.inf, epsabs=1e-14)[0]

shells = {1: 4, 2: 4, 4: 4, 5: 8, 8: 4}
terms = {q: g * shell_integral(q) for q, g in shells.items()}
S = 2 * pi * (4 / 3 + sum(terms.values()))

def square_sites(half):
    i = np.arange(-half, half + 1, dtype=float)
    return i[:, None]**2 + i[None, :]**2

def tail(half):
    # integral of r^-3 outside a square of half-side half + 1/2
    return 4 * np.sqrt(2) / (half + 0.5)

half = 600
rho2 = square_sites(half)
others = rho2[rho2 > 0]
S_direct = np.sum(others**-1.5) + tail(half)
assert abs(S - S_direct) < 1e-6
small = square_sites(10)
S_small = np.sum(small[small > 0]**-1.5)

# ---------- potential and field outside one sheet ----------
z = 3.0
side_potential = np.sum(z / (rho2 + z*z)**1.5) + z * tail(half)
outside_field = np.sum((2*z*z - rho2) / (rho2 + z*z)**2.5) - tail(half)
assert abs(side_potential - 2 * pi) < 1e-4
assert abs(outside_field) < 1e-4

# ---------- example parameters and formulas ----------
p0_debye, alpha, n_work = 1.5, 0.0022, 4.0
p0 = p0_debye * debye
a = n_work**-0.5

def depol(n):
    return S * alpha * n**1.5

def moment(n):
    return p0 / (1 + depol(n))

def dphi(n):
    return -e_over_eps0 * n * moment(n)

def exponent(n):
    return (1 - depol(n) / 2) / (1 + depol(n))

# ---------- coupled dipole equations on a periodic site lattice ----------
L, M = 24, 12
d = np.arange(L) - L // 2
X = d[:, None] + L * np.arange(-M, M + 1)[None, :]
r2 = (X[:, None, :, None]**2 + X[None, :, None, :]**2).astype(float)
r2[r2 == 0] = np.inf
kernel = np.sum(r2**-1.5, axis=(2, 3))
kernel += 4 * np.sqrt(2) / (L * (M + 0.5)) / L**2
kernel = np.fft.ifftshift(kernel)
site_spacing = a / np.sqrt(2)          # half filling gives n_work
ix, iy = [g.ravel() for g in np.meshgrid(range(L), range(L), indexing="ij")]

def solve_layer(chosen):
    x, y = ix[chosen], iy[chosen]
    K = kernel[(x[:, None] - x) % L, (y[:, None] - y) % L]
    A = np.eye(len(x)) + alpha / site_spacing**3 * K
    return np.linalg.solve(A, np.ones(len(x)))

patterns = {1.0: ix >= 0, 0.5: (ix + iy) % 2 == 0,
            0.25: (ix % 2 == 0) & (iy % 2 == 0)}
solved = {}
for filling, mask in patterns.items():
    ratio = solve_layer(np.flatnonzero(mask))
    solved[filling] = ratio.mean()
    expected = moment(filling / site_spacing**2) / p0
    assert np.max(np.abs(ratio - expected)) < 1e-4

rng = np.random.default_rng(7)
samples = [solve_layer(rng.choice(L*L, L*L // 2, replace=False)).mean()
           for _ in range(20)]
random_ratio = np.mean(samples)
random_error = np.std(samples, ddof=1) / np.sqrt(len(samples))
assert random_ratio < solved[0.5] - 5 * random_error

# ---------- energy minimum ----------
def energy(p):
    return coulomb * ((p - p0)**2 / (2*alpha) + S * p*p / (2*a**3))

best = minimize_scalar(energy, bounds=(0, p0), method="bounded",
                       options={"xatol": 1e-10})
repulsion = coulomb * S * p0 * moment(n_work) / (2 * a**3)
assert abs(best.x / moment(n_work) - 1) < 1e-5
assert abs(best.fun / repulsion - 1) < 1e-6

# ---------- sublinearity, curvature and formal maximum ----------
step = 1e-4
for n in (0.5, 4.0, 15.0):
    slope = np.log(dphi(n*np.exp(step)) / dphi(n*np.exp(-step))) / (2*step)
    assert abs(slope - exponent(n)) < 1e-6 and slope < 1
n_peak = (2 / (S * alpha))**(2 / 3)
peak = minimize_scalar(dphi, bounds=(1, 100), method="bounded",
                       options={"xatol": 1e-8})
assert abs(peak.x / n_peak - 1) < 1e-5
n_bend = (5 / (S * alpha))**(2 / 3)
def curvature(n, s=0.01):
    return -(dphi(n + s) - 2 * dphi(n) + dphi(n - s)) / s**2
assert curvature(0.98 * n_bend) < 0 < curvature(1.02 * n_bend)

# ---------- in-plane modes of a free sheet, isotropic polarizability ----------
R = 80
g = np.arange(-R, R + 1, dtype=float)
gx, gy = np.meshgrid(g, g, indexing="ij")
inside = (gx**2 + gy**2 > 0) & (gx**2 + gy**2 <= R*R)
gx, gy = gx[inside], gy[inside]
r = np.hypot(gx, gy)
txx, tyy, txy = 3*gx**2/r**5 - r**-3, 3*gy**2/r**5 - r**-3, 3*gx*gy/r**5

def inplane_coupling(kx, ky):
    phase = np.cos(kx * gx + ky * gy)
    xx, yy, xy = phase @ txx, phase @ tyy, phase @ txy
    return np.linalg.eigvalsh([[xx, xy], [xy, yy]])[-1]

uniform = inplane_coupling(0, 0) + pi / R
assert abs(uniform - S / 2) < 5e-3
stripe = inplane_coupling(0, pi)
mesh = np.linspace(0, pi, 9)
strongest = max(inplane_coupling(kx, ky) for kx in mesh for ky in mesh)
assert strongest <= stripe + 1e-3
u_unstable = S / stripe
assert depol(n_work) < u_unstable < 2

# ---------- neglected effect: image dipoles in the metal ----------
height = 0.15
h = 2 * height / a
image_all = np.sum((2*h*h - rho2) / (rho2 + h*h)**2.5) - tail(half)
G = 2 * pi * np.sqrt(square_sites(20))
image_fourier = 2 * pi * np.sum(G * np.exp(-G * h))
assert abs(image_all - image_fourier) < 1e-4
own_image = 2 / h**3
image_neighbours = image_all - own_image
alpha_surface = alpha / (1 - alpha * own_image / a**3)
u_image = alpha_surface * (S - image_neighbours) / a**3
# same result from the bare molecule in the total field of all images
bare = p0 * (1 - alpha * own_image / a**3)
p_total = bare / (1 + alpha * (S - image_fourier) / a**3)
assert abs(p_total * (1 + u_image) / p0 - 1) < 1e-5
linear = -e_over_eps0 * n_work * p0
dphi_image = linear / (1 + u_image)

# ---------- neglected effects: dipole length and thermal tilt ----------
length = 0.1
l = length / a
dist = np.sqrt(others)
S_length = np.sum(2/l**2 * (1/dist - 1/np.sqrt(others + l*l))) + tail(half)
assert S_length < S
dphi_length = linear / (1 + S_length * alpha / a**3)
kT = const.k * 300 / const.e
stiffness = 1.0
weight = lambda t: np.sin(t) * np.exp(-stiffness * t*t / (2*kT))
mean_cos = (quad(lambda t: np.cos(t) * weight(t), 0, pi/2)[0]
            / quad(weight, 0, pi/2)[0])

# ---------- output ----------
print(f"shell terms r^2=1,2,4: {terms[1]:.6f} {terms[2]:.6f} {terms[4]:.2e}")
print(f"lattice sum S, fast form: {S:.6f}")
print(f"lattice sum S, direct plus tail: {S_direct:.6f}")
print(f"direct sum |i|,|j|<=10: {S_small:.4f}, its tail: {tail(10):.4f}")
print(f"side potential / (p/(4 pi eps0 a^2)), z=3a: {side_potential:.5f}")
print(f"outside field / (p/(4 pi eps0 a^3)), z=3a: {outside_field:.1e}")
print(f"isolated moment p0: {p0_debye:.2f} D = {p0:.5f} e nm")
print(f"polarizability volume: {alpha:.4f} nm^3")
print(f"e/eps0: {e_over_eps0:.4f} V nm")
print("n (nm^-2), a (nm), u, p (D), linear (eV), dPhi (eV), exponent")
for n in (0.5, 1.0, 2.0, 3.0, 4.0):
    print(f"{n:.1f} {n**-0.5:.3f} {depol(n):.4f} {moment(n)/debye:.3f} "
          f"{-e_over_eps0*n*p0:.3f} {dphi(n):.3f} {exponent(n):.3f}")
field = coulomb * S * moment(n_work) / a**3
print(f"local field at 4 nm^-2, magnitude: {field:.3f} V/nm")
print(f"repulsion energy per molecule at 4 nm^-2: {repulsion:.4f} eV")
print(f"kT at 300 K: {kT:.4f} eV")
print(f"site spacing for filling tests: {site_spacing:.4f} nm")
for filling in patterns:
    n = filling / site_spacing**2
    print(f"filling {filling:.2f}: p/p0 solved {solved[filling]:.5f}, "
          f"formula {moment(n)/p0:.5f}")
print(f"formal maximum: n = {n_peak:.2f} nm^-2, a = {n_peak**-0.5:.3f} nm")
print(f"formal maximum: dPhi = {dphi(n_peak):.3f} eV")
print(f"in-plane coupling, uniform: {uniform:.3f}, stripes: {stripe:.3f}")
print(f"u at stripe instability: {u_unstable:.3f}")
print(f"image-plane distance: {height:.2f} nm")
print(f"surface polarizability volume: {alpha_surface:.5f} nm^3")
print(f"neighbour-image sum (units a^-3): {image_neighbours:.3f}")
print(f"with images: u = {u_image:.4f}, dPhi = {dphi_image:.3f} eV")
print(f"random half filling: p/p0 = {random_ratio:.4f} "
      f"+- {random_error:.4f}, dPhi = {linear*random_ratio:.3f} eV")
print(f"dipole length {length:.2f} nm: S = {S_length:.4f}, "
      f"dPhi = {dphi_length:.3f} eV")
print(f"tilt stiffness: {stiffness:.1f} eV/rad^2")
print(f"thermal mean cosine of tilt at 300 K: {mean_cos:.4f}")
print(f"dPhi times mean cosine: {dphi(n_work)*mean_cos:.3f} eV")
print("all good")
```

It prints:

```
shell terms r^2=1,2,4: 0.102153 0.002257 2.15e-06
lattice sum S, fast form: 9.033622
lattice sum S, direct plus tail: 9.033622
direct sum |i|,|j|<=10: 8.4954, its tail: 0.5387
side potential / (p/(4 pi eps0 a^2)), z=3a: 6.28319
outside field / (p/(4 pi eps0 a^3)), z=3a: 7.3e-07
isolated moment p0: 1.50 D = 0.03123 e nm
polarizability volume: 0.0022 nm^3
e/eps0: 18.0951 V nm
n (nm^-2), a (nm), u, p (D), linear (eV), dPhi (eV), exponent
0.5 1.414 0.0070 1.490 -0.283 -0.281 0.990
1.0 1.000 0.0199 1.471 -0.565 -0.554 0.971
2.0 0.707 0.0562 1.420 -1.130 -1.070 0.920
3.0 0.577 0.1033 1.360 -1.695 -1.537 0.860
4.0 0.500 0.1590 1.294 -2.260 -1.950 0.794
local field at 4 nm^-2, magnitude: 2.804 V/nm
repulsion energy per molecule at 4 nm^-2: 0.0438 eV
kT at 300 K: 0.0259 eV
site spacing for filling tests: 0.3536 nm
filling 1.00: p/p0 solved 0.68980, formula 0.68980
filling 0.50: p/p0 solved 0.86282, formula 0.86282
filling 0.25: p/p0 solved 0.94678, formula 0.94678
formal maximum: n = 21.64 nm^-2, a = 0.215 nm
formal maximum: dPhi = -4.075 eV
in-plane coupling, uniform: 4.517, stripes: 5.099
u at stripe instability: 1.772
image-plane distance: 0.15 nm
surface polarizability volume: 0.00263 nm^3
neighbour-image sum (units a^-3): -4.192
with images: u = 0.2781, dPhi = -1.769 eV
random half filling: p/p0 = 0.8189 +- 0.0005, dPhi = -1.851 eV
dipole length 0.10 nm: S = 8.8852, dPhi = -1.955 eV
tilt stiffness: 1.0 eV/rad^2
thermal mean cosine of tilt at 300 K: 0.9746
dPhi times mean cosine: -1.901 eV
all good
```
